# Comment on unlimited blue-shifting of emission from oxidised silicon nanocrystals: test program

```python
"""
Result under test: in an oxidised silicon nanocrystal the lowest pair energy
is at most E_gap + eps_e + eps_h, although the confined levels keep rising as
the crystal shrinks. An electron trap alone does not give this cap.

Symbols (energies in eV, lengths in nm):
  diameter, radius : size of the spherical dot
  kinetic          : hbar^2 / (2 m), in eV nm^2
  barrier          : band offset between dot and oxide
  eps              : energy of the local Si=O orbital, from the band edge
  t                : coupling of that orbital to chi, a normalised function
                     that fills one atomic volume at the dot surface
Electron and hole energies are both positive away from the band edges.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import bmat, csc_matrix, diags, identity, kron
from scipy.sparse.linalg import eigsh, spsolve

FREE_KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
GAP = 1.12
TEMPERATURE = 300.0
THERMAL = const.k * TEMPERATURE / const.e
ATOM_VOLUME = 0.020
BALL_RADIUS = (3 * ATOM_VOLUME / (4 * np.pi)) ** (1 / 3)
COUPLING = 0.5
MASS = {"electron": 0.26, "hole": 0.40}
BARRIER = {"electron": 3.1, "hole": 4.5}
EPS = {"electron": 0.50, "hole": 0.50}
KINETIC = {c: FREE_KINETIC / MASS[c] for c in MASS}
DIAMETERS = [4.0, 3.5, 3.0, 2.5, 2.0, 1.5]
STEP = 1 / 24


def radius_at_energy(energy, carrier):
    """Dot radius whose lowest s level has the given energy."""
    wave_number = np.sqrt(energy / KINETIC[carrier])
    angle = np.arcsin(np.sqrt(energy / BARRIER[carrier]))
    return (np.pi - angle) / wave_number


def confined_energy(diameter, carrier):
    return brentq(lambda e: radius_at_energy(e, carrier) - diameter / 2,
                  1e-5, BARRIER[carrier] - 1e-9)


def filled_fraction(rho, z, step, centre, radius):
    """Fraction of each grid cell that lies in a sphere centred on the axis."""
    offsets = ((np.arange(5) + 0.5) / 5 - 0.5) * step
    total = np.zeros((len(rho), len(z)))
    for dr in offsets:
        for dz in offsets:
            distance2 = (rho[:, None] + dr)**2 + (z[None, :] + dz - centre)**2
            total += distance2 < radius**2
    return total / 25


def dot_on_grid(diameter, kin_rho, kin_z, barrier, step=STEP):
    """Axially symmetric 3D Hamiltonian and the surface function chi."""
    radius = diameter / 2
    n = int(round((radius + 0.75) / step))
    rho = (np.arange(n) + 0.5) * step
    z = (np.arange(2 * n) - n + 0.5) * step
    side = -kin_rho * np.arange(1, n) / (step * np.sqrt(rho[:-1] * rho[1:]))
    t_rho = diags([side, np.full(n, 2 * kin_rho / step**2), side], [-1, 0, 1])
    side_z = np.full(2 * n - 1, -kin_z / step**2)
    t_z = diags([side_z, np.full(2 * n, 2 * kin_z / step**2), side_z],
                [-1, 0, 1])
    inside = filled_fraction(rho, z, step, 0.0, radius)
    h = (kron(t_rho, identity(2 * n)) + kron(identity(n), t_z)
         + diags(barrier * (1 - inside).ravel()))
    chi = filled_fraction(rho, z, step, radius, BALL_RADIUS)
    chi = (chi * np.sqrt(rho)[:, None]).ravel()
    return h.tocsc(), chi / np.linalg.norm(chi)


def lowest_two(h):
    start = np.random.default_rng(1).standard_normal(h.shape[0])
    values, vectors = eigsh(h, k=2, sigma=-0.5, which="LM", v0=start)
    order = np.argsort(values)
    return values[order], vectors[:, order]


def add_local_orbital(h, chi, eps):
    column = csc_matrix(COUPLING * chi[:, None])
    return bmat([[h, column], [column.T, csc_matrix([[eps]])]], format="csc")


# Size sweep: bare dot, then dot plus local orbital, for both carriers.
bare, dressed, weight, first_coupling = {}, {}, {}, {}
for carrier in MASS:
    for d in DIAMETERS:
        kin = KINETIC[carrier]
        h0, chi = dot_on_grid(d, kin, kin, BARRIER[carrier])
        e0, v0 = lowest_two(h0)
        e1, v1 = lowest_two(add_local_orbital(h0, chi, EPS[carrier]))
        key = (carrier, d)
        bare[key], dressed[key] = e0[0], e1[0]
        weight[key] = v1[-1, 0]**2
        first_coupling[key] = COUPLING * abs(chi @ v0[:, 0])
        # Closed-form level against 3D diagonalisation (finite grid: 2 %).
        assert abs(e0[0] / confined_energy(d, carrier) - 1) < 0.02
        # Cap, lower bound and interlacing with the full set of dot states.
        floor = min(e0[0], EPS[carrier])
        assert floor - COUPLING <= e1[0] < floor
        assert e1[1] >= e0[0] - 1e-8

# Resolvent equation, local weight and pinning fractions in a mixed case.
# So close to the crossover, 1 meV in the level separation changes the weight
# by about 0.04, so its value is not converged on this grid.
kin_e = KINETIC["electron"]
h0, chi = dot_on_grid(3.0, kin_e, kin_e, BARRIER["electron"])
eps_e = EPS["electron"]
level = dressed["electron", 3.0]
unit = identity(h0.shape[0], format="csc")
response = spsolve((h0 - level * unit).tocsc(), chi)
assert abs(level - eps_e + COUPLING**2 * (chi @ response)) < 1e-6
weight_formula = 1 / (1 + COUPLING**2 * (response @ response))
assert abs(weight_formula - weight["electron", 3.0]) < 1e-5
delta = 1e-4


def shifted_level(orbital_shift, dot_shift):
    matrix = add_local_orbital((h0 + dot_shift * unit).tocsc(), chi,
                               eps_e + orbital_shift)
    return lowest_two(matrix)[0][0]


slope_orbital = (shifted_level(delta, 0) - shifted_level(-delta, 0)) / (2*delta)
slope_dot = (shifted_level(0, delta) - shifted_level(0, -delta)) / (2*delta)
assert abs(slope_orbital - weight_formula) < 2e-3
assert abs(slope_dot - (1 - weight_formula)) < 2e-3

# Grid refinement of a pinned level.
h_fine, chi_fine = dot_on_grid(2.0, kin_e, kin_e, BARRIER["electron"], 1 / 36)
fine = lowest_two(add_local_orbital(h_fine, chi_fine, eps_e))[0][0]
grid_change = abs(fine - dressed["electron", 2.0])
assert grid_change < 0.005

# Pair energies for three kinds of surface.
cap = GAP + EPS["electron"] + EPS["hole"]
clean = {d: GAP + bare["electron", d] + bare["hole", d] for d in DIAMETERS}
one_trap = {d: GAP + dressed["electron", d] + bare["hole", d]
            for d in DIAMETERS}
two_traps = {d: GAP + dressed["electron", d] + dressed["hole", d]
             for d in DIAMETERS}
assert all(clean[b] > clean[a] for a, b in zip(DIAMETERS, DIAMETERS[1:]))
assert all(two_traps[d] < cap for d in DIAMETERS)
rise_clean = clean[1.5] - clean[2.0]
rise_one = one_trap[1.5] - one_trap[2.0]
rise_two = two_traps[1.5] - two_traps[2.0]
assert rise_clean > 0.5 and rise_one > 0.3 and abs(rise_two) < 0.03
assert one_trap[1.5] > cap


# An interacting electron-hole pair on a short line, with and without traps.
def pair_ground(with_traps, attraction):
    points, spacing, softening = 11, 0.1, 0.3
    place = np.arange(1, points + 1) * spacing
    singles = []
    for carrier in MASS:
        hop = KINETIC[carrier] / spacing**2
        single = (2 * hop * np.eye(points) - hop * np.eye(points, k=1)
                  - hop * np.eye(points, k=-1))
        if with_traps:
            single = np.pad(single, (0, 1))
            single[-1, -1] = EPS[carrier]
            single[-1, -2] = single[-2, -1] = COUPLING
        singles.append(single)
    if with_traps:
        place = np.append(place, place[-1])
    size = len(place)
    pull = attraction / (abs(place[:, None] - place[None, :]) + softening)
    pair = (np.kron(singles[0], np.eye(size)) + np.kron(np.eye(size), singles[1])
            - np.diag(pull.ravel()))
    return np.linalg.eigvalsh(pair)[0], pull[-1, -1]


EPS_SI, EPS_OXIDE = 11.7, 3.9
pull_strength = COULOMB / EPS_SI
pair_trapped, trap_pull = pair_ground(True, pull_strength)
pair_free, _ = pair_ground(False, pull_strength)
trap_sum = EPS["electron"] + EPS["hole"]
assert pair_trapped <= trap_sum - trap_pull < trap_sum < pair_free
assert pair_trapped < pair_ground(True, 0.0)[0]


# Sizes of neglected effects.
def radial_attraction(r, density_a, density_b):
    """Mean of 1/max(r, r') for two radial probability densities."""
    a = density_a / density_a.sum()
    b = density_b / density_b.sum()
    return a @ (1 / np.maximum(r[:, None], r[None, :])) @ b


r_ball = (np.arange(800) + 0.5) / 800
assert abs(radial_attraction(r_ball, r_ball**2, r_ball**2) - 6 / 5) < 2e-3


def confined_attraction(diameter):
    radius = diameter / 2
    r = (np.arange(800) + 0.5) / 800 * (radius + 1.0)
    densities = []
    for carrier in MASS:
        e = confined_energy(diameter, carrier)
        k = np.sqrt(e / KINETIC[carrier])
        decay = np.sqrt((BARRIER[carrier] - e) / KINETIC[carrier])
        tail = np.sin(k * radius) * np.exp(-decay * np.maximum(r - radius, 0))
        densities.append(np.where(r < radius, np.sin(k * r), tail)**2)
    return COULOMB / EPS_SI * radial_attraction(r, *densities)


MASS_LONG, MASS_TRANS, MASS_OXIDE = 0.92, 0.19, 0.50
h_aniso, _ = dot_on_grid(3.0, FREE_KINETIC / MASS_TRANS,
                         FREE_KINETIC / MASS_LONG, BARRIER["electron"])
aniso_shift = lowest_two(h_aniso)[0][0] - bare["electron", 3.0]


def mass_jump_condition(energy, radius=1.5):
    kin_out = FREE_KINETIC / MASS_OXIDE
    x = np.sqrt(energy / kin_e) * radius
    decay = np.sqrt((BARRIER["electron"] - energy) / kin_out)
    return kin_e * (x / np.tan(x) - 1) + kin_out * (1 + decay * radius)


top = kin_e * (np.pi / 1.5)**2 * (1 - 1e-9)
jump_shift = (brentq(mass_jump_condition, 1e-5, top)
              - confined_energy(3.0, "electron"))
ALPHA = 0.5
k_np = np.sqrt(eps_e * (1 + ALPHA * eps_e) / kin_e)
decay_np = np.sqrt((BARRIER["electron"] - eps_e) / kin_e)
crossover_np = 2 * (np.pi - np.arctan(k_np / decay_np)) / k_np
charging = COULOMB / (2 * 0.75) * (1 / EPS_OXIDE - 1 / EPS_SI)
thermal_ratio = 6 * np.exp(-(bare["electron", 2.5]
                             - dressed["electron", 2.5]) / THERMAL)
PHONON, HUANG_RHYS = 0.13, 1.0
relaxation = PHONON * HUANG_RHYS
width = (2 * np.sqrt(2 * np.log(2)) * PHONON
         * np.sqrt(HUANG_RHYS / np.tanh(PHONON / (2 * THERMAL))))

print(f"Inputs: bulk gap {GAP:.2f} eV, temperature {TEMPERATURE:.0f} K")
for c in MASS:
    print(f"{c}: mass {MASS[c]:.2f} m0, barrier {BARRIER[c]:.1f} eV, "
          f"local orbital {EPS[c]:.2f} eV")
print(f"coupling t {COUPLING:.2f} eV, atomic volume {ATOM_VOLUME:.3f} nm^3, "
      f"ball radius {BALL_RADIUS:.3f} nm")
print(f"hbar^2/(2 m0) = {FREE_KINETIC:.5f} eV nm^2")
print(f"cap on pair energy = {cap:.2f} eV = "
      f"{const.h * const.c / const.e * 1e9 / cap:.0f} nm wavelength")
for c in MASS:
    print(f"{c} crossover diameter: bare orbital "
          f"{2 * radius_at_energy(EPS[c], c):.2f} nm, dressed orbital "
          f"{2 * radius_at_energy(dressed[c, 1.5], c):.2f} nm")
print("Levels (eV): d/nm, electron confined, lowest, local weight; hole same")
for d in DIAMETERS:
    print(f"{d:.1f}  " + "  ; ".join(
        f"{bare[c, d]:.3f} {dressed[c, d]:.3f} {weight[c, d]:.4f}"
        for c in MASS))
print("Pair energy without attraction (eV): d/nm, no traps, electron trap only, both traps")
for d in DIAMETERS:
    print(f"{d:.1f}  {clean[d]:.3f}  {one_trap[d]:.3f}  {two_traps[d]:.3f}")
print(f"change from 2.0 to 1.5 nm: no traps {rise_clean:+.3f} eV, "
      f"one {rise_one:+.3f} eV, both {1000 * rise_two:+.1f} meV")
for d in (3.0, 1.5):
    print(f"coupling to lowest electron state at {d:.1f} nm: "
          f"{1000 * first_coupling['electron', d]:.1f} meV")
print(f"3.0 nm electron: dE/d(eps) {slope_orbital:.4f}, "
      f"dE/d(dot shift) {slope_dot:.4f}, weight formula {weight_formula:.4f}")
print(f"grid refinement changes pinned level by {1000*grid_change:.2f} meV")
print(f"line pair model: traps {pair_trapped:.3f} eV, no traps "
      f"{pair_free:.3f} eV, bound {trap_sum - trap_pull:.3f} eV (gap omitted)")
print("Neglected effects:")
print(f"anisotropic mass ({MASS_LONG}, {MASS_TRANS} m0), electron at 3.0 nm: "
      f"{aniso_shift:+.3f} eV")
print(f"oxide mass {MASS_OXIDE:.2f} m0, electron at 3.0 nm: "
      f"{jump_shift:+.3f} eV")
print(f"nonparabolicity {ALPHA:.1f} /eV, continuous slope: electron crossover moves to "
      f"{crossover_np:.2f} nm")
print(f"permittivities: silicon {EPS_SI}, oxide {EPS_OXIDE}")
print(f"confined pair attraction: {confined_attraction(3.0):.3f} eV at 3.0 nm, "
      f"{confined_attraction(1.5):.3f} eV at 1.5 nm")
print(f"dielectric charging energy, carrier at dot centre, 1.5 nm: {charging:.3f} eV")
print(f"thermal energy {1000 * THERMAL:.1f} meV; confined/local electron "
      f"population at 2.5 nm: {thermal_ratio:.1e}")
print(f"vibration {PHONON:.2f} eV, Huang-Rhys factor {HUANG_RHYS:.1f}: "
      f"relaxation {relaxation:.2f} eV, line width {width:.2f} eV")
print("finished without a failed check")
```

It prints:

```
Inputs: bulk gap 1.12 eV, temperature 300 K
electron: mass 0.26 m0, barrier 3.1 eV, local orbital 0.50 eV
hole: mass 0.40 m0, barrier 4.5 eV, local orbital 0.50 eV
coupling t 0.50 eV, atomic volume 0.020 nm^3, ball radius 0.168 nm
hbar^2/(2 m0) = 0.03810 eV nm^2
cap on pair energy = 2.12 eV = 585 nm wavelength
electron crossover diameter: bare orbital 2.95 nm, dressed orbital 3.01 nm
hole crossover diameter: bare orbital 2.45 nm, dressed orbital 2.50 nm
Levels (eV): d/nm, electron confined, lowest, local weight; hole same
4.0  0.293 0.293 0.0003  ; 0.204 0.204 0.0001
3.5  0.372 0.372 0.0014  ; 0.261 0.261 0.0002
3.0  0.487 0.480 0.5938  ; 0.346 0.346 0.0011
2.5  0.664 0.484 0.9946  ; 0.481 0.474 0.5259
2.0  0.956 0.485 0.9967  ; 0.711 0.480 0.9940
1.5  1.478 0.485 0.9974  ; 1.154 0.481 0.9961
Pair energy without attraction (eV): d/nm, no traps, electron trap only, both traps
4.0  1.617  1.617  1.617
3.5  1.753  1.753  1.753
3.0  1.954  1.946  1.946
2.5  2.265  2.085  2.078
2.0  2.787  2.316  2.085
1.5  3.752  2.759  2.086
change from 2.0 to 1.5 nm: no traps +0.965 eV, one +0.443 eV, both +0.9 meV
coupling to lowest electron state at 3.0 nm: 6.1 meV
coupling to lowest electron state at 1.5 nm: 26.7 meV
3.0 nm electron: dE/d(eps) 0.5938, dE/d(dot shift) 0.4062, weight formula 0.5938
grid refinement changes pinned level by 0.64 meV
line pair model: traps 0.544 eV, no traps 1.396 eV, bound 0.590 eV (gap omitted)
Neglected effects:
anisotropic mass (0.92, 0.19 m0), electron at 3.0 nm: -0.019 eV
oxide mass 0.50 m0, electron at 3.0 nm: -0.052 eV
nonparabolicity 0.5 /eV, continuous slope: electron crossover moves to 2.60 nm
permittivities: silicon 11.7, oxide 3.9
confined pair attraction: 0.130 eV at 3.0 nm, 0.224 eV at 1.5 nm
dielectric charging energy, carrier at dot centre, 1.5 nm: 0.164 eV
thermal energy 25.9 meV; confined/local electron population at 2.5 nm: 5.8e-03
vibration 0.13 eV, Huang-Rhys factor 1.0: relaxation 0.13 eV, line width 0.31 eV
finished without a failed check
```
